# Exterior conformal map and capacity of a symmetric n-armed star: test program

```python
"""
Result under test: a star of n equal straight arms (length L, zero width,
equal angles) has the exterior map f(w) = c w (1 + w^-n)^(2/n), |w| > 1,
and L = 4^(1/n) c, where c is the logarithmic capacity.
Symbols: R = radius of the cell around an island, D = adatom diffusion
coefficient, F = deposition rate, B = mean of |z|^2 over the
landing points of atoms that arrive from far away.
The capacity is also found from boundary charges and from finite differences
in the physical plane; neither calculation uses the map.
"""
import numpy as np
from scipy import constants, sparse
from scipy.sparse.linalg import spsolve
from scipy.special import gamma


def star_map(w, n):
    """Exterior map for capacity 1."""
    return w * (1 + w ** (-n)) ** (2 / n)


def graded_panels(start, end, count):
    """Split a straight piece into panels that are finer at both ends."""
    t = (1 - np.cos(np.pi * np.arange(count + 1) / count)) / 2
    nodes = start + (end - start) * t
    return nodes[:-1], nodes[1:]


def join(pieces, count):
    parts = [graded_panels(p, q, count) for p, q in pieces]
    return (np.concatenate([p[0] for p in parts]),
            np.concatenate([p[1] for p in parts]))


def equilibrium_charge(a, b):
    """Unit charge on panels a->b with constant logarithmic potential.
    Returns the capacity exp(potential) and the charge on each panel."""
    h = np.abs(b - a)
    direction = (b - a) / h
    local = ((a + b)[:, None] / 2 - a[None, :]) / direction[None, :]

    def xlogx(x):
        return x * np.log(x)

    mean_log = (xlogx(local) - xlogx(local - h)).real / h - 1
    size = len(a)
    matrix = np.zeros((size + 1, size + 1))
    matrix[:size, :size] = mean_log
    matrix[:size, size] = -1
    matrix[size, :size] = 1
    rhs = np.zeros(size + 1)
    rhs[size] = 1
    solution = np.linalg.solve(matrix, rhs)
    return np.exp(solution[size]), solution[:size]


def thin_star(n, count):
    return join([(0j, np.exp(2j * np.pi * k / n)) for k in range(n)], count)


def wide_star_pieces(n, length, width):
    """Outline, counterclockwise, of a star with flat-ended arms."""
    half = width / 2
    inner = half / np.tan(np.pi / n)
    corners = [inner - 1j * half, length - 1j * half,
               length + 1j * half, inner + 1j * half]
    pieces = []
    for k in range(n):
        turn = np.exp(2j * np.pi * k / n)
        pieces += [(corners[i] * turn, corners[i + 1] * turn)
                   for i in range(3)]
    return pieces


def stiffness(points, h):
    main = np.full(points, 2.0)
    main[[0, -1]] = 1.0
    off = -np.ones(points - 1)
    return sparse.diags([off, main, off], [-1, 0, 1]) / h


def lumped_mass(points, h):
    mass = np.full(points, h)
    mass[[0, -1]] = h / 2
    return mass


def wedge_solution(n, ratio, cells):
    """Finite differences in (ln r, angle) on one half-sector, arm length 1.
    Returns the capacity inferred from the flux out of a ring of radius 'ratio'
    and the ring-mean density for F/D = 1 with no flux through the ring."""
    hs, ht = np.log(ratio) / cells, np.pi / n / cells
    rows, cols = 5 * cells + 1, cells + 1
    s = (np.arange(rows) - 4 * cells) * hs
    ms, mt = lumped_mass(rows, hs), lumped_mass(cols, ht)
    operator = (sparse.kron(stiffness(rows, hs), sparse.diags(mt))
                + sparse.kron(sparse.diags(ms), stiffness(cols, ht))).tocsr()
    absorbing = np.zeros((rows, cols), dtype=bool)
    absorbing[0, :] = True
    absorbing[s <= 1e-12, 0] = True

    held = absorbing.copy()
    held[-1, :] = True
    u = np.zeros((rows, cols))
    u[-1, :] = 1
    u[-1, 0] = 1
    u = u.ravel()
    free = np.flatnonzero(~held.ravel())
    rhs = -(operator @ u)[free]
    u[free] = spsolve(operator[free][:, free].tocsc(), rhs)
    flux = 2 * n * (operator @ u).reshape(rows, cols)[-1].sum()
    capacity = ratio * np.exp(-2 * np.pi / flux)

    load = np.outer(ms * np.exp(2 * s), mt).ravel()
    v = np.zeros(rows * cols)
    free = np.flatnonzero(~absorbing.ravel())
    v[free] = spsolve(operator[free][:, free].tocsc(), load[free])
    ring_mean = v.reshape(rows, cols)[-1] @ mt / mt.sum()
    return np.array([capacity, ring_mean])


def arrival_fraction(rho, n):
    """Fraction of atoms from far away that land beyond rho * arm length."""
    return 2 / np.pi * np.arccos(rho ** (n / 2))


def mean_square_radius(n):
    """B in units of capacity squared."""
    return gamma(1 + 4 / n) / gamma(1 + 2 / n) ** 2


# The map sends the unit circle to the arms and is one-to-one and onto.
rng = np.random.default_rng(7)
for n in range(1, 7):
    theta = 2 * np.pi * (np.arange(2000) + 0.37) / 2000
    z = star_map(np.exp(1j * theta), n)
    nearest = np.round(np.angle(z) * n / (2 * np.pi))
    turned = z * np.exp(-2j * np.pi * nearest / n)
    assert np.max(np.abs(turned.imag)) < 1e-9
    assert abs(np.max(turned.real) - 4 ** (1 / n)) < 1e-3
    radius_law = 4 ** (1 / n) * np.abs(np.cos(n * theta / 2)) ** (2 / n)
    assert np.allclose(np.abs(z), radius_law, atol=1e-9)
    for x, y in rng.uniform(-2.5, 2.5, (40, 2)):
        point = x + 1j * y
        coefficients = np.zeros(2 * n + 1, dtype=complex)
        coefficients[0] = coefficients[-1] = 1
        coefficients[n] = 2 - point ** n
        roots = np.roots(coefficients)
        outside = roots[np.abs(roots) > 1 + 1e-9]
        hits = np.abs(star_map(outside, n) - point) < 1e-6
        assert np.count_nonzero(hits) == 1

# Capacity, arrivals and mean square radius from boundary charges.
print("Arm length / capacity (dimensionless): formula, boundary charges")
count = 120
for n in (1, 2, 3, 4, 6):
    a, b = thin_star(n, count)
    capacity, charge = equilibrium_charge(a, b)
    print(f"  n = {n}: {4 ** (1 / n):.4f}, {1 / capacity:.4f}")
    assert abs(1 / capacity / 4 ** (1 / n) - 1) < 2e-3
    if n > 1:
        middle = np.abs(a + b) / 2
        beyond = charge[middle > 0.75].sum()
        assert abs(beyond - arrival_fraction(0.75, n)) < 5e-3
        edge = (1 + np.cos(np.pi / 12)) / 2
        tip_law = 2 / np.pi * np.sqrt(n * (1 - edge))
        assert abs(charge[middle > edge].sum() / tip_law - 1) < 0.03
        square = (charge * middle ** 2).sum()
        expected = mean_square_radius(n) / 4 ** (2 / n)
        assert abs(square / expected - 1) < 5e-3
    if n == 3:
        charge_beyond = beyond

# The same charge solver on a solid shape of known capacity: a unit square.
corner = np.array([0, 1, 1 + 1j, 1j])
square_pieces = [(corner[k], corner[(k + 1) % 4]) for k in range(4)]
square_capacity, _ = equilibrium_charge(*join(square_pieces, 80))
square_known = gamma(0.25) ** 2 / (4 * np.pi ** 1.5)
assert abs(square_capacity / square_known - 1) < 2e-3

# Worked example: rough inputs for a branched Pt island on Pt(111).
n = 3
arm, width, cell = 4.0, 0.8, 12.0           # nm
temperature, deposition = 240.0, 1e-3       # K, ML/s
barrier, attempt, spacing = 0.26, 5e12, 0.28  # eV, 1/s, nm
c = arm / 4 ** (1 / n)
thermal = constants.k * temperature / constants.e
hop_rate = attempt * np.exp(-barrier / thermal)
diffusion = hop_rate * spacing ** 2 / 4
site_area = np.sqrt(3) / 2 * spacing ** 2
log_factor = np.log(cell / c)
B = mean_square_radius(n) * c ** 2
density_laplace = deposition * cell ** 2 * log_factor / (2 * diffusion)
density_source = deposition / (4 * diffusion) * (
    2 * cell ** 2 * log_factor - cell ** 2 + B)

# Finite differences, extrapolated in the mesh width (first, then second
# order, because the density has a square-root singularity at the tip).
coarse, medium, fine = [wedge_solution(n, cell / arm, k) for k in (24, 48, 96)]
first, second = 2 * medium - coarse, 2 * fine - medium
ring_capacity, ring_density = (4 * second - first) / 3
ring_capacity *= arm
ring_density *= arm ** 2 * deposition / diffusion
assert abs(ring_capacity / c - 1) < 3e-3
assert abs(ring_density / density_source - 1) < 3e-3

# Effects left out of the zero-width Laplacian model.
outline = wide_star_pieces(n, arm, width)
wide_capacity, _ = equilibrium_charge(*join(outline, 60))
wide_check, _ = equilibrium_charge(*join(outline, 40))
assert abs(wide_capacity / wide_check - 1) < 2e-3
assert wide_capacity > c
island_area = sum((np.conj(p) * q).imag for p, q in outline) / 2
coverage = island_area / (np.pi * cell ** 2)
growth_time = coverage / deposition
diffusion_time = cell ** 2 / diffusion
cell_sites = np.pi * cell ** 2 / site_area
new_nuclei = hop_rate * density_source ** 2 * cell_sites * growth_time
source_shift = density_source / density_laplace - 1
width_shift = np.log(cell / wide_capacity) / log_factor - 1
assert abs(source_shift) > abs(width_shift)
assert diffusion_time < 1e-2 * growth_time

print("Inputs (rough)")
print(f"  number of arms: {n}")
print(f"  arm length: {arm:.1f} nm")
print(f"  arm width: {width:.1f} nm")
print(f"  cell radius: {cell:.1f} nm")
print(f"  temperature: {temperature:.0f} K")
print(f"  deposition rate: {deposition:.3f} ML/s")
print(f"  hop barrier: {barrier:.2f} eV")
print(f"  attempt rate: {attempt:.0e} 1/s")
print(f"  atom spacing: {spacing:.2f} nm")
print("Results of the zero-width star")
print(f"  capacity c: {c:.3f} nm")
print(f"  capacity from finite differences: {ring_capacity:.3f} nm")
print(f"  ring correction scale (c/R)^(2n): {(c / cell) ** (2 * n):.1e}")
print(f"  ln(R/c): {log_factor:.4f}")
print(f"  ln(R/L), disk of radius L: {np.log(cell / arm):.4f}")
print(f"  arrivals from far away on outer quarter: {100 * arrival_fraction(0.75, n):.1f} %")
print(f"  same from boundary charges: {100 * charge_beyond:.1f} %")
print(f"  thermal energy: {thermal:.5f} eV")
print(f"  total hop rate: {hop_rate:.2e} 1/s")
print(f"  diffusion coefficient: {diffusion:.2e} nm^2/s")
print(f"  edge density, Laplacian model: {density_laplace:.3e} ML")
print("Effects left out of that model")
print(f"  mean square arrival radius B: {B:.3f} nm^2")
print(f"  edge density with deposition in cell: {density_source:.3e} ML")
print(f"  same from finite differences: {ring_density:.3e} ML")
print(f"  density change by deposition in cell: {100 * source_shift:.1f} %")
print(f"  capacity with finite arm width: {wide_capacity:.3f} nm")
print(f"  capacity change by width: {100 * (wide_capacity / c - 1):.1f} %")
print(f"  change of ln(R/c) by width: {100 * width_shift:.1f} %")
print(f"  island area: {island_area:.2f} nm^2")
print(f"  cell area covered by the island: {100 * coverage:.1f} %")
print(f"  atom spacing / arm length: {100 * spacing / arm:.1f} %")
print(f"  diffusion time R^2/D: {diffusion_time:.1e} s")
print(f"  growth time at this coverage: {growth_time:.1f} s")
print(f"  new nuclei per cell, order of magnitude: {new_nuclei:.1g}")
print("done: every assertion held")
```

Running it gives:

```
Arm length / capacity (dimensionless): formula, boundary charges
  n = 1: 4.0000, 4.0003
  n = 2: 2.0000, 2.0001
  n = 3: 1.5874, 1.5875
  n = 4: 1.4142, 1.4143
  n = 6: 1.2599, 1.2600
Inputs (rough)
  number of arms: 3
  arm length: 4.0 nm
  arm width: 0.8 nm
  cell radius: 12.0 nm
  temperature: 240 K
  deposition rate: 0.001 ML/s
  hop barrier: 0.26 eV
  attempt rate: 5e+12 1/s
  atom spacing: 0.28 nm
Results of the zero-width star
  capacity c: 2.520 nm
  capacity from finite differences: 2.520 nm
  ring correction scale (c/R)^(2n): 8.6e-05
  ln(R/c): 1.5607
  ln(R/L), disk of radius L: 1.0986
  arrivals from far away on outer quarter: 55.0 %
  same from boundary charges: 55.0 %
  thermal energy: 0.02068 eV
  total hop rate: 1.73e+07 1/s
  diffusion coefficient: 3.40e+05 nm^2/s
  edge density, Laplacian model: 3.305e-07 ML
Effects left out of that model
  mean square arrival radius B: 9.277 nm^2
  edge density with deposition in cell: 2.314e-07 ML
  same from finite differences: 2.315e-07 ML
  density change by deposition in cell: -30.0 %
  capacity with finite arm width: 2.913 nm
  capacity change by width: 15.6 %
  change of ln(R/c) by width: -9.3 %
  island area: 9.32 nm^2
  cell area covered by the island: 2.1 %
  atom spacing / arm length: 7.0 %
  diffusion time R^2/D: 4.2e-04 s
  growth time at this coverage: 20.6 s
  new nuclei per cell, order of magnitude: 0.1
done: every assertion held
```
